**Tail intercept in the ion step of atomic layer etching**

The program tests the result A = h_m(1 − Y_s/Y_m) for the late linear tail of removed depth, extrapolated to zero time. Here h_m is the equivalent depth of the modified layer, and Y_m and Y_s are the sputtering yields of the modified layer and the bare substrate. It integrates a master equation for columns of sublayers and asserts that the numerical intercept agrees with the formula for 1, 4 and 50 sublayers, and with its generalization for a graded layer. Further assertions cover finite-time tangents and line fits, recovery of h_m, leakage under the cover, ion mixing, re-formation of the layer and flux turn-on. For rough Ga2O3 parameters the output gives an intercept of 0.433 nm for a true removal of 0.500 nm, an underestimate of 13%. It also shows that a model without shielding fits the same curve with a depth of 0.433 nm, so the curve alone cannot establish shielding. With full leakage, or with a mixed layer of 0.133 nm that is not counted as modified, the bias vanishes.

## Check in Python

```python
# Result under test: in the ion step of atomic layer etching, the late linear
# tail of removed depth h(t), extrapolated to t = 0, gives
#     A = h_m - r_s * t_c = h_m * (1 - Y_s / Y_m)   (uniform modified layer),
# which is below the true modified-layer removal h_m.
# h_m: modified layer as equivalent substrate depth; r_s: bare-substrate rate;
# t_c: time integral of the covered area fraction; Y_m, Y_s: yields of the
# modified layer and of the bare substrate in Ga atoms per ion.
# Depths are in nm and times in s unless a name says otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import curve_fit

# Rough typical inputs for chlorine-based plasma etching of Ga2O3
layer_depth = 0.5
ion_flux = 1.0e19                    # m^-2 s^-1
yield_layer, yield_bare = 0.15, 0.02
mass_density = 5900.0                # kg m^-3
molar_mass = (2 * 69.723 + 3 * 15.999) * 1e-3
ga_density = 2 * mass_density * const.N_A / molar_mass


def etch_rate(sputter_yield):
    return sputter_yield * ion_flux / ga_density * 1e9


rate_layer = etch_rate(yield_layer)
rate_bare = etch_rate(yield_bare)
cover_time = layer_depth / rate_layer


def simulate(depths, rates, times, leak=0.0, reform=0.0, ramp=0.0, scale=1.0):
    """Master equation for columns of sublayers; returns depth, bare fraction.

    leak: fraction of the bare rate acting under the cover; reform: rate at
    which bare area is modified again; ramp: flux turn-on time constant;
    scale: local ion flux relative to the nominal flux.
    """
    depths, rates = np.asarray(depths, float), np.asarray(rates, float)

    def derivative(t, state):
        flux = scale * (1 - np.exp(-t / ramp) if ramp > 0 else 1.0)
        prob = state[:-1]
        hop = flux * rates / depths * prob[:-1]
        change = np.zeros_like(state)
        change[:-2] -= hop
        change[1:-1] += hop
        change[-2] -= reform * prob[-1]
        change[0] += reform * prob[-1]
        exposed = prob[-1] + leak * (1 - prob[-1])
        change[-1] = np.sum(depths * hop) + flux * rate_bare * exposed
        return change

    start = np.zeros(len(depths) + 2)
    start[0] = 1.0
    sol = solve_ivp(derivative, (0.0, times[-1]), start, method="DOP853",
                    t_eval=times, rtol=1e-10, atol=1e-13)
    assert sol.success
    return sol.y[-1], sol.y[-2]


def tail_line(depths, rates, **options):
    """Intercept and slope of the line through two very late points."""
    total = np.sum(np.asarray(depths) / np.asarray(rates))
    times = np.array([40.0, 50.0]) * total
    h, _ = simulate(depths, rates, times, **options)
    slope = (h[1] - h[0]) / (times[1] - times[0])
    return h[0] - slope * times[0], slope


def close(a, b, tol=1e-6):
    return abs(a - b) < tol


single = ([layer_depth], [rate_layer])
predicted = layer_depth * (1 - yield_bare / yield_layer)

# Same intercept for single-hit, few-sublayer and nearly sharp-front removal
intercepts = {}
for count in (1, 4, 50):
    value, slope = tail_line([layer_depth / count] * count, [rate_layer] * count)
    intercepts[count] = value
    assert close(value, predicted) and close(slope, rate_bare)
    assert value < layer_depth

# Graded yield: only the summed dwell time matters
graded_yields = np.array([0.25, 0.15, 0.10, 0.05])
graded_rates = etch_rate(graded_yields)
graded_depths = np.full(4, layer_depth / 4)
graded_intercept, _ = tail_line(graded_depths, graded_rates)
graded_formula = np.sum(graded_depths * (1 - yield_bare / graded_yields))
assert close(graded_intercept, graded_formula)

# A layer that sputters at half the bare rate gives a negative intercept
slow_intercept, _ = tail_line([layer_depth], [0.5 * rate_bare])
assert close(slow_intercept, -layer_depth)

# Local flux does not alter the intercept
for local_flux in (0.8, 1.2):
    assert close(tail_line(*single, scale=local_flux)[0], predicted)

# First-order time curve against the numerical solution
grid = np.linspace(0.0, 120.0, 121)
curve, bare = simulate(*single, grid)
closed = predicted * (1 - np.exp(-grid / cover_time)) + rate_bare * grid
assert np.max(np.abs(curve - closed)) < 1e-7

# Tangent drawn at a finite time
tangent_time, step = 30.0, 0.1
near, _ = simulate(*single, tangent_time + step * np.array([-1.0, 0.0, 1.0]))
tangent = near[1] - tangent_time * (near[2] - near[0]) / (2 * step)
x = tangent_time / cover_time
tangent_formula = predicted * (1 - (1 + x) * np.exp(-x))
assert close(tangent, tangent_formula, 1e-5)  # finite-difference error

# Least-squares lines in finite windows
window_fits = {}
for first, last in ((30, 60), (60, 120)):
    fit = np.polyfit(grid[first:last + 1], curve[first:last + 1], 1)
    window_fits[(first, last)] = fit
    assert fit[1] < predicted and fit[0] > rate_bare


# A model with substrate loss everywhere fits the same curve, with lower depth
def unshielded(t, depth, decay, tail):
    return depth * (1 - np.exp(-t / decay)) + tail * t


fit_par, _ = curve_fit(unshielded, grid, curve, p0=[0.3, 8.0, 0.01])
fit_residual = np.max(np.abs(unshielded(grid, *fit_par) - curve))
assert fit_residual < 1e-6 and close(fit_par[0], predicted, 1e-5)
restored_fit = fit_par[0] + fit_par[2] * fit_par[1]
assert close(restored_fit, layer_depth, 1e-5)

# Recovery from initial and tail slopes, for four equal sublayers
four = ([layer_depth / 4] * 4, [rate_layer] * 4)
early, _ = simulate(*four, np.array([0.0, 0.01]))
initial_slope = early[1] / 0.01
four_intercept, four_slope = tail_line(*four)
restored_slopes = four_intercept / (1 - four_slope / initial_slope)
assert close(restored_slopes, layer_depth, 1e-5)

# Neglected effects, with illustrative sizes
leak = 0.2
leak_intercept, _ = tail_line(*single, leak=leak)
assert close(leak_intercept, layer_depth - (1 - leak) * rate_bare * cover_time)
assert close(tail_line(*single, leak=1.0)[0], layer_depth)

mixed_depth, mixed_yield = 0.05, 2 * yield_bare
mixed_rate = etch_rate(mixed_yield)
mixed_intercept, _ = tail_line([layer_depth, mixed_depth],
                               [rate_layer, mixed_rate])
mixed_gain = mixed_depth * (1 - yield_bare / mixed_yield)
assert close(mixed_intercept, predicted + mixed_gain)
break_even = (layer_depth - predicted) / (1 - yield_bare / mixed_yield)
assert close(tail_line([layer_depth, break_even],
                       [rate_layer, mixed_rate])[0], layer_depth)
joint_intercept, _ = tail_line([layer_depth, mixed_depth],
                               [rate_layer, mixed_rate], leak=leak)
assert joint_intercept < layer_depth

pressure_torr, gas_temperature = 1e-8, 300.0
cl2_mass = 2 * 35.45 * const.atomic_mass
cl2_flux = pressure_torr * const.torr / np.sqrt(
    2 * np.pi * cl2_mass * const.k * gas_temperature)
# Upper estimate: every Cl atom sticks, and one Cl per Ga restores the layer
reform = 2 * cl2_flux / (ga_density * layer_depth * 1e-9)
reform_intercept, reform_slope = tail_line(*single, reform=reform)
assert close(reform_intercept, predicted / (1 + reform * cover_time) ** 2)

ramp = 1.0
ramp_intercept, _ = tail_line(*single, ramp=ramp)
assert close(ramp_intercept, predicted - rate_bare * ramp)

print("INPUTS (rough typical values, Ga2O3)")
print(f"modified-layer depth h_m: {layer_depth:.3f} nm")
print(f"ion flux: {ion_flux * 1e-4:.2e} cm^-2 s^-1")
print(f"mass density: {mass_density * 1e-3:.2f} g/cm^3")
print(f"Ga atom density: {ga_density * 1e-6:.3e} cm^-3")
print(f"yields, layer and bare: {yield_layer:.3f}, {yield_bare:.3f} Ga/ion")
print("RATES AND INTERCEPT")
print(f"layer rate R_m: {rate_layer:.5f} nm/s")
print(f"bare substrate rate r_s: {rate_bare:.5f} nm/s")
print(f"cover time t_c: {cover_time:.3f} s")
print(f"predicted intercept A: {predicted:.4f} nm")
print(f"underestimate h_m - A: {layer_depth - predicted:.4f} nm")
print(f"relative underestimate: {100 * (1 - predicted / layer_depth):.2f} %")
for count, value in intercepts.items():
    print(f"numerical intercept, {count} sublayer(s): {value:.4f} nm")
print("graded yields, top to bottom: "
      + ", ".join(f"{v:.2f}" for v in graded_yields) + " Ga/ion")
print(f"graded cover time: {np.sum(graded_depths / graded_rates):.3f} s")
print(f"graded intercept: {graded_intercept:.4f} nm")
print(f"intercept if layer rate is r_s/2: {slow_intercept:.4f} nm")
print("FIRST-ORDER CURVE: total depth; part from bare substrate")
for t in (10, 30, 60, 120):
    substrate = curve[t] - layer_depth * bare[t]
    print(f"t = {t} s: {curve[t]:.4f} nm; {substrate:.4f} nm")
print("FINITE-TIME READING AND RECOVERY")
print(f"tangent intercept at {tangent_time:.0f} s: {tangent:.4f} nm")
for (first, last), fit in window_fits.items():
    print(f"line fit {first}-{last} s: intercept {fit[1]:.4f} nm, "
          f"slope {fit[0]:.5f} nm/s")
print(f"unshielded fit: depth {fit_par[0]:.4f} nm, decay {fit_par[1]:.3f} s")
print(f"unshielded fit, largest residual: {fit_residual:.1e} nm")
print(f"h_m restored from fit with shielding: {restored_fit:.4f} nm")
print(f"initial slope, 4 sublayers: {initial_slope:.5f} nm/s")
print(f"h_m restored from slopes, 4 sublayers: {restored_slopes:.4f} nm")
print("NEGLECTED EFFECTS: resulting intercept")
print(f"leak fraction {leak:.2f}: {leak_intercept:.4f} nm")
print(f"mixed layer {mixed_depth:.3f} nm, yield {mixed_yield:.3f} Ga/ion: "
      f"{mixed_intercept:.4f} nm")
print(f"mixed depth that cancels the bias: {break_even:.4f} nm")
print(f"leak and mixed layer together: {joint_intercept:.4f} nm")
print(f"residual Cl2: {pressure_torr:.1e} Torr at {gas_temperature:.0f} K")
print(f"Cl2 impingement flux: {cl2_flux * 1e-4:.3e} cm^-2 s^-1")
print(f"re-formation rate c: {reform:.3e} s^-1")
print(f"c/k: {reform * cover_time:.4f} (dimensionless)")
print(f"with re-formation: {reform_intercept:.4f} nm, "
      f"tail slope {reform_slope:.5f} nm/s")
print(f"flux turn-on time {ramp:.1f} s: {ramp_intercept:.4f} nm")
print("all assertions hold")
```

Running it gives:

```
INPUTS (rough typical values, Ga2O3)
modified-layer depth h_m: 0.500 nm
ion flux: 1.00e+15 cm^-2 s^-1
mass density: 5.90 g/cm^3
Ga atom density: 3.791e+22 cm^-3
yields, layer and bare: 0.150, 0.020 Ga/ion
RATES AND INTERCEPT
layer rate R_m: 0.03957 nm/s
bare substrate rate r_s: 0.00528 nm/s
cover time t_c: 12.637 s
predicted intercept A: 0.4333 nm
underestimate h_m - A: 0.0667 nm
relative underestimate: 13.33 %
numerical intercept, 1 sublayer(s): 0.4333 nm
numerical intercept, 4 sublayer(s): 0.4333 nm
numerical intercept, 50 sublayer(s): 0.4333 nm
graded yields, top to bottom: 0.25, 0.15, 0.10, 0.05 Ga/ion
graded cover time: 19.271 s
graded intercept: 0.3983 nm
intercept if layer rate is r_s/2: -0.5000 nm
FIRST-ORDER CURVE: total depth; part from bare substrate
t = 10 s: 0.2897 nm; 0.0163 nm
t = 30 s: 0.5513 nm; 0.0978 nm
t = 60 s: 0.7461 nm; 0.2504 nm
t = 120 s: 1.0664 nm; 0.5664 nm
FINITE-TIME READING AND RECOVERY
tangent intercept at 30 s: 0.2972 nm
line fit 30-60 s: intercept 0.3669 nm, slope 0.00640 nm/s
line fit 60-120 s: intercept 0.4283 nm, slope 0.00532 nm/s
unshielded fit: depth 0.4333 nm, decay 12.637 s
unshielded fit, largest residual: 1.8e-11 nm
h_m restored from fit with shielding: 0.5000 nm
initial slope, 4 sublayers: 0.03957 nm/s
h_m restored from slopes, 4 sublayers: 0.5000 nm
NEGLECTED EFFECTS: resulting intercept
leak fraction 0.20: 0.4467 nm
mixed layer 0.050 nm, yield 0.040 Ga/ion: 0.4583 nm
mixed depth that cancels the bias: 0.1333 nm
leak and mixed layer together: 0.4767 nm
residual Cl2: 1.0e-08 Torr at 300 K
Cl2 impingement flux: 2.409e+12 cm^-2 s^-1
re-formation rate c: 2.541e-03 s^-1
c/k: 0.0321 (dimensionless)
with re-formation: 0.4068 nm, tail slope 0.00634 nm/s
flux turn-on time 1.0 s: 0.4281 nm
all assertions hold
```
